# RK4 energy loss when the bond is not harmonic

When the force is linear in the displacement, the dissipation and phase error of the classical fourth-order Runge–Kutta method (RK4) follow from its stability function. We drop that assumption, derive the first correction, and evaluate it for a 100 ps trajectory of a model of the process gas H₂.

## Where the linear force enters

Take a non-rotating bond with stretch $q$, velocity $v$, reduced mass $\mu$ and a smooth potential $V(q)$. The acceleration is $f=-V'/\mu$, and the energy per unit mass is $e=v^2/2+V/\mu$. With time step $h$, RK4 evaluates four accelerations,

$$a_1=f(q),\qquad a_2=f\left(q+\tfrac h2v\right),$$

$$a_3=f\left(q+\tfrac h2v+\tfrac{h^2}{4}a_1\right),\qquad a_4=f\left(q+hv+\tfrac{h^2}{2}a_2\right),$$

and advances to

$$q_+=q+hv+\tfrac{h^2}{6}(a_1+a_2+a_3),\qquad v_+=v+\tfrac h6(a_1+2a_2+2a_3+a_4).$$

Now assume $f=-\omega^2q$ and put $z=\omega h$. The step becomes linear: it multiplies $v+i\omega q$ by the stability function

$$R(iz)=1+iz-\frac{z^2}{2}-\frac{iz^3}{6}+\frac{z^4}{24},\qquad |R(iz)|^2=1-\frac{z^6}{72}+\frac{z^8}{576}.$$

Since $e=|v+i\omega q|^2/2$, the motion stays bounded for $z\le2\sqrt2$, and to leading order each step removes a fraction $z^6/72$ of the energy. The numerical frequency is

$$W=\frac{\arg R}{h}=\omega\left(1-\frac{z^4}{120}+\dots\right).$$

Linearity was used twice. It made the multiplier $R$ independent of the amplitude, and it made the true frequency independent of the energy, so that losing energy could not shift the phase. We revisit these two points in turn.

## Energy loss for a general force

Insert the RK4 step into $e$ and expand in $h$. The terms through $h^4$ cancel, leaving

$$\Delta e=h^5A_5+h^6A_6+\dots$$

We make two premises: the energy changes little during one period, and the steps sample the orbit uniformly in time. The drift per step is then the time average $\langle\Delta e\rangle$ over the true orbit at the current energy.

Reversing the signs of both $h$ and $v$ leaves the four accelerations, and hence $\Delta e$, unchanged. The coefficients of odd powers of $h$ are therefore odd in $v$. They average to zero, because the orbit passes each position once with each sign of $v$. The first surviving coefficient is $A_6$. With primes for derivatives in $q$, the expansion gives

$$\begin{aligned}5760A_6={}&f^{(5)}v^6+15ff^{(4)}v^4+50f'f'''v^4+20f''^2v^4+60f^2f'''v^2\\&+100ff'f''v^2+40f'^3v^2+30f^3f''-40f^2f'^2.\end{aligned}$$

Along the true orbit, $d/dt=v\,\partial_q+f\,\partial_v$. Using this, we can write $5760A_6=dB/dt-20G$, where

$$B=f^{(4)}v^5+10ff'''v^3+40f'f''v^3+30f^2f''v+40ff'^2v,$$

$$G=4f^2f'^2+8ff'f''v^2+f''^2v^4.$$

A time derivative averages to zero over a period, so

$$\langle\Delta e\rangle=-\frac{h^6}{288}\langle G\rangle+O(h^8).$$

For a linear force, $f''=0$ and $\langle f^2\rangle=\omega^2e$, which returns the fractional loss $z^6/72$.

## The correction for a Morse bond

Let $V=D(1-\mathrm e^{-aq})^2$, with well depth $D$ and small-amplitude frequency $\omega=a\sqrt{2D/\mu}$. Define $\varepsilon=E/D$, where $E=\mu e$ is measured from the bottom of the well and $\varepsilon<1$.

Measure length in units of $1/a$ and time in units of $1/\omega$, so that the step is $z$. With $y=1-\mathrm e^{-q}$, the energy is $\varepsilon=2e=v^2+y^2$, and

$$f=-(1-y)y,\qquad f'=-(1-y)(1-2y),\qquad f''=(1-y)(3-4y).$$

The orbit is a circle: $y=\sqrt\varepsilon\sin\varphi$, $v=\sqrt\varepsilon\cos\varphi$. From $\dot y=(1-y)v$ we get $\dot\varphi=1-y$. Integrating $d\varphi/(1-y)$ around the circle gives the period $2\pi/\sqrt{1-\varepsilon}$. In physical units the frequency is thus

$$\Omega=\omega\sqrt{1-\varepsilon},$$

and the time average becomes

$$\langle G\rangle=\frac{\sqrt{1-\varepsilon}}{2\pi}\int_0^{2\pi}\frac{G}{1-y}\,d\varphi .$$

The integrand is a polynomial in $y$ and $v$. Its terms odd in $y$ integrate to zero, and the even part is

$$4y^2+76y^4+64y^6-(128y^2+208y^4)v^2+(9+40y^2)v^4.$$

The means over $\varphi$ are $\varepsilon/2$ for $y^2$, $3\varepsilon^2/8$ for $y^4$ and $v^4$, $\varepsilon^2/8$ for $y^2v^2$, $5\varepsilon^3/16$ for $y^6$, and $\varepsilon^3/16$ for $y^4v^2$ and $y^2v^4$. The even part therefore has the mean $2\varepsilon+127\varepsilon^2/8+19\varepsilon^3/2$. To leading order in $z$,

$$\frac{\langle\Delta\varepsilon\rangle}{\varepsilon}=-\frac{z^6}{72}\,g(\varepsilon),\qquad g=\sqrt{1-\varepsilon}\left(1+\frac{127}{16}\varepsilon+\frac{19}{4}\varepsilon^2\right).$$

Expanding in $\varepsilon$ gives the first correction:

$$\boxed{g=1+c\,\varepsilon+O(\varepsilon^2),\qquad c=\frac{119}{16}.}$$

The factor $g$ does not contain $z$. A shorter step reduces the loss per step, but to leading order in $z$ its ratio to the harmonic value remains $g$.

## Accumulated loss and phase

For a run of duration $T$, define $\kappa=(T/h)\,z^6/72=\omega^6h^5T/72$. Keeping the first correction, the energy obeys $d\varepsilon/dt=-(\kappa/T)\,\varepsilon(1+c\varepsilon)$. Separating variables, with initial value $\varepsilon_0$,

$$\varepsilon(t)=\frac{\varepsilon_0\,\mathrm e^{-\kappa t/T}}{1+c\,\varepsilon_0\left(1-\mathrm e^{-\kappa t/T}\right)}.$$

Setting $c=0$ recovers the harmonic loss $1-\mathrm e^{-\kappa}$ at the end of the run.

As the energy falls, $\Omega$ rises. The energy loss thus contributes a phase lead

$$\Delta\theta=\omega\int_0^T\left[\sqrt{1-\varepsilon(t)}-\sqrt{1-\varepsilon_0}\right]dt.$$

To lowest order in $\varepsilon_0$ and $\kappa$, the bracket is $\varepsilon_0\kappa t/(2T)$, so $\Delta\theta\approx\varepsilon_0\kappa\,\omega T/4$. This contribution grows as $h^5T^2$. The harmonic phase error is a lag, $\omega Tz^4/120$, which grows as $h^4T$.

## Size for a model H₂ molecule

We assume the parameters $\hbar\omega$ = 0.55 eV and $D$ = 4.7 eV, so the results are those of this model. For $h$ = 0.2 fs and $T$ = 100 ps, we have $z$ = 0.167 and $\kappa$ = 0.151.

A quasi-classical trajectory for vibrational level $n$ starts with the action $J=(n+\tfrac12)\hbar$. Integrating $dE/dJ=\Omega$ gives its initial energy,

$$\varepsilon_0=1-\left[1-\frac{\hbar\omega}{2D}\left(n+\tfrac12\right)\right]^2.$$

The table lists three versions of the factor multiplying $z^6/72$ at the start of the run. The "full step" version uses the unexpanded RK4 step, time-averaged with the weight $1/(1-y)$ over 16 equally spaced values of $\varphi$. For the harmonic bond it is $1-z^2/8$. The last two columns follow from $\varepsilon(t)$ above.

| Case | $\varepsilon_0$ | $1+c\varepsilon_0$ | $g(\varepsilon_0)$ | Full step | Energy lost (%) | $\Delta\theta$ (rad) |
|---|---|---|---|---|---|---|
| Harmonic | – | 1 | 1 | 0.997 | 14.0 | 0 |
| $n=0$ | 0.0577 | 1.429 | 1.430 | 1.421 | 18.9 | 245 |
| $n=1$ | 0.168 | 2.248 | 2.250 | 2.225 | 26.9 | 1100 |
| $n=2$ | 0.271 | 3.017 | 2.989 | 2.948 | 33.0 | 2380 |

For these three levels, the largest deviation from $g$ is 0.92% for the first-order factor and 1.4% for the full step. For $n=2$, the initial fractional loss per period is 4.0 × 10⁻⁵, consistent with the premise of slow drift.

At the zero-point energy, anharmonicity already raises the initial loss rate by 43%. For $n=2$ it multiplies the rate by 3.0. The harmonic formula predicts a phase lag of 0.54 rad over the run, whereas the lead caused by energy loss at $n=0$ is 450 times as large.

## Choosing the step

Because the loss rate falls as $\varepsilon$ falls, the fraction lost according to $\varepsilon(t)$ is at most $\kappa(1+c\varepsilon_0)$. It stays below a tolerance $L$ if

$$h\le\left[\frac{72L}{\omega^6T\,(1+c\varepsilon_0)}\right]^{1/5}.$$

For $L$ = 1% over 100 ps, the harmonic formula allows 0.116 fs. The corrected limit is 0.108 fs for $n=0$ and 0.0931 fs for $n=2$.